# Hall Factor for Polar-Optical Phonon Scattering from the Weak-Field Ladder: test program

```python
# RESULT UNDER TEST: for polar-optical phonon scattering in a parabolic,
# nondegenerate band the weak-field Hall factor is
#     r = <phi^2> / <phi>^2,   weight x^(3/2) exp(-x/t),
# where phi solves the ladder that couples energies x-1, x, x+1.
# r -> 1 + (605/648) t^2 for t -> 0, has a maximum, and -> 45 pi/128 for t -> inf.
# SYMBOLS: x = energy / phonon energy; t = temperature / phonon temperature;
# phi = effective relaxation time in units 1/(alpha*omega*N), with alpha the
# Froehlich constant, omega the phonon frequency, N the phonon occupation.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

hbar, kB, e, m0, eps0 = sc.hbar, sc.k, sc.e, sc.m_e, sc.epsilon_0


def polar_rates(x, t):
    """Out- and in-scattering rates for absorption (up) and emission (down)."""
    boost = np.exp(1 / t)                 # (N+1)/N
    root = np.sqrt(x)
    below = np.maximum(x - 1, 0.0)
    log_up = 2 * np.arcsinh(root)
    log_dn = 2 * np.arcsinh(np.sqrt(below))
    out_up = log_up / root
    in_up = ((1 + 0.5 / x) * log_up - np.sqrt((x + 1) / x)) / root
    out_dn = boost * log_dn / root
    in_dn = boost * ((1 - 0.5 / x) * log_dn - np.sqrt(below / x)) / root
    return out_up, in_up, out_dn, in_dn


def solve_ladder(t, extra=None, cyclotron=0.0, in_scattering=True, nodes=96):
    """Return phi on all rungs and the normalized transport weights."""
    z, wz = np.polynomial.legendre.leggauss(nodes)
    u, wu = 0.5 * (z + 1), 0.5 * wz
    rungs = int(45 * t) + 12
    x = u[None, :]**2 + np.arange(rungs)[:, None]
    out_up, in_up, out_dn, in_dn = polar_rates(x, t)
    if not in_scattering:
        in_up, in_dn = 0 * in_up, 0 * in_dn
    diag = out_up + out_dn
    if extra is not None:
        diag = diag + extra(x)
    if cyclotron:
        diag = diag + 1j * cyclotron
    diag[-1] = diag[-1] - in_up[-1]       # top rung: next phi set equal
    ratio = np.zeros_like(diag)
    phi = np.zeros_like(diag)
    ratio[0] = in_up[0] / diag[0]
    phi[0] = 1 / diag[0]
    for n in range(1, rungs):
        pivot = diag[n] - in_dn[n] * ratio[n - 1]
        ratio[n] = in_up[n] / pivot
        phi[n] = (1 + in_dn[n] * phi[n - 1]) / pivot
    for n in range(rungs - 2, -1, -1):
        phi[n] = phi[n] + ratio[n] * phi[n + 1]
    weight = x**1.5 * np.exp(-x / t) * (2 * u * wu)[None, :]
    return phi, weight / weight.sum()


def mean_and_hall(t, **options):
    phi, weight = solve_ladder(t, **options)
    mean = np.sum(weight * phi)
    return mean, np.sum(weight * phi**2) / mean**2


def hall_in_field(t, cyclotron, **options):
    """Hall factor from the conductivity tensor at a finite magnetic field."""
    phi, weight = solve_ladder(t, cyclotron=cyclotron, **options)
    s = np.sum(weight * phi)
    return -s.imag / cyclotron / abs(s)**2


def collision_walk(t, particles, steps, seed):
    """Time moments of the velocity correlation from simulated collisions."""
    rng = np.random.default_rng(seed)
    start = rng.gamma(2.5, t, particles)
    x = start.copy()
    cosine = np.ones(particles)
    clock = np.zeros(particles)
    first = np.zeros(particles)
    second = np.zeros(particles)
    boost = np.exp(1 / t)
    for _ in range(steps):
        root = np.sqrt(x)
        absorb = 2 * np.arcsinh(root) / root
        emit = boost * 2 * np.arcsinh(np.sqrt(np.maximum(x - 1, 0))) / root
        wait = 1 / (absorb + emit)
        projection = cosine * np.sqrt(x / start)
        first += projection * wait
        second += projection * wait * (clock + wait)
        clock += wait
        goes_up = rng.random(particles) < absorb * wait
        new = np.where(goes_up | (x <= 1), x + 1, x - 1)
        a = (x + new) / (2 * np.sqrt(x * new))
        cosine *= a - (a + 1) * ((a - 1) / (a + 1))**rng.random(particles)
        x = new
    return first.mean(), second.mean() / first.mean()**2


# ---------- rough parameters of cubic SiC ----------
E_ph = 0.12 * e                 # polar phonon energy
m_rel, m_long, m_tran = 0.35, 0.68, 0.25
mass = m_rel * m0
eps_inf, eps_stat = 6.5, 9.7
D_ac, c_l = 10 * e, 5.0e11      # acoustic potential (J), elastic constant (Pa)
D_iv, E_iv = 5e10 * e, 0.046 * e  # intervalley coupling (J/m), its phonon
density = 3200.0                # kg/m^3
n_el = 1e22                     # electrons and ionized donors, 1/m^3
band_gap_X = 3.0 * e            # distance to next band at the valley
omega, theta = E_ph / hbar, E_ph / kB
alpha = (e**2 / (4 * np.pi * eps0 * hbar) * np.sqrt(mass / (2 * E_ph))
         * (1 / eps_inf - 1 / eps_stat))


def occupation(energy, T):
    return 1 / np.expm1(energy / (kB * T))


def states(E):
    """Density of states of one spin and one valley, 1/(J m^3)."""
    return (2 * mass)**1.5 * np.sqrt(np.maximum(E, 0)) / (4 * np.pi**2 * hbar**3)


def acoustic_rate(E, T):
    return 2 * np.pi / hbar * D_ac**2 * kB * T / c_l * states(E)


def intervalley_rate(E, T):
    N = occupation(E_iv, T)
    strength = hbar**2 * D_iv**2 / (2 * density * E_iv)
    return (2 * np.pi / hbar * 2 * strength
            * (N * states(E + E_iv) + (N + 1) * states(E - E_iv)))


def impurity_rate(E, T):
    eps = eps_stat * eps0
    kappa2 = n_el * e**2 / (eps * kB * T)
    k2 = 2 * mass * E / hbar**2
    y = 4 * k2 / kappa2
    angular = (np.log1p(y) - y / (1 + y)) / (4 * k2**2)
    return np.pi / hbar * n_el * states(E) * (e**2 / eps)**2 * angular


def in_ladder_units(rates, T):
    unit = alpha * omega * occupation(E_ph, T)
    return lambda x: sum(rate(x * E_ph, T) for rate in rates) / unit


def mobility(mean_phi, T):     # cm^2/Vs
    return 1e4 * e / mass * mean_phi / (alpha * omega * occupation(E_ph, T))


# ---------- test: scattering kernels from the golden rule ----------
T_main = 600.0
t_main = T_main / theta
N_main = occupation(E_ph, T_main)
x_test = 2.3
closed = polar_rates(np.array([x_test]), t_main)
coupling = e**2 * E_ph / (2 * eps0) * (1 / eps_inf - 1 / eps_stat)
k = np.sqrt(2 * mass * x_test * E_ph) / hbar
kernel_error = 0.0
for sign, occ, out_c, in_c in ((1, N_main, closed[0], closed[1]),
                               (-1, N_main + 1, closed[2], closed[3])):
    kp = np.sqrt(2 * mass * (x_test + sign) * E_ph) / hbar
    front = np.pi / hbar * coupling * occ * states((x_test + sign) * E_ph) / k**2
    s = kp / k
    out_q = front * quad(lambda c: 1 / (1 + s * s - 2 * s * c), -1, 1)[0]
    in_q = front * quad(lambda c: s * c / (1 + s * s - 2 * s * c), -1, 1)[0]
    unit = alpha * omega * N_main
    kernel_error = max(kernel_error, abs(out_q / (unit * out_c[0]) - 1),
                       abs(in_q / (unit * in_c[0]) - 1))
assert kernel_error < 1e-7

# ---------- test: moment identity against finite-field solution ----------
field_error = 0.0
for t in (0.2, 0.5, 2.0):
    field_error = max(field_error,
                      abs(hall_in_field(t, 1e-4) - mean_and_hall(t)[1]))
assert field_error < 1e-5
r_strong = hall_in_field(0.5, 1e4)
assert abs(r_strong - 1) < 1e-4

# ---------- test: quadrature convergence ----------
grid_change = abs(mean_and_hall(0.2)[1] - mean_and_hall(0.2, nodes=192)[1])
assert grid_change < 1e-5

# ---------- test: simulated collisions (statistical error below 1 percent) ----
t_walk = 0.5
walk_mean, walk_r = collision_walk(t_walk, 400000, 40, 7)
ladder_mean, ladder_r = mean_and_hall(t_walk)
assert abs(walk_mean / ladder_mean - 1) < 0.02
assert abs(walk_r - ladder_r) < 0.03

# ---------- test: limits ----------
c1 = (mean_and_hall(0.004)[1] - 1) / 0.004**2
c2 = (mean_and_hall(0.008)[1] - 1) / 0.008**2
low_coefficient = 2 * c1 - c2             # removes the next order in t
low_formula = (11 / 18)**2 * 5 / 2
assert abs(low_coefficient / low_formula - 1) < 0.02
r_high = mean_and_hall(100.0)[1]
high_formula = 45 * np.pi / 128
assert abs(r_high - high_formula) < 0.003

# ---------- test: interior maximum ----------
scan_t = [0.02, 0.05, 0.1, 0.15, 0.2, 0.3, 0.4, 0.5, 0.7, 1, 2, 5, 10, 20]
scan = [mean_and_hall(t)[1] for t in scan_t]
best = minimize_scalar(lambda t: -mean_and_hall(t)[1], bounds=(0.15, 2.0),
                       method="bounded", options={"xatol": 1e-5})
t_peak, r_peak = best.x, -best.fun
assert 0.2 < t_peak < 1.5
assert r_peak >= max(scan) - 1e-7 and r_peak > high_formula + 0.01
assert min(scan) >= 1
r_peak_no_in = mean_and_hall(t_peak, in_scattering=False)[1]
phi_p, w_p = solve_ladder(t_peak)
share_low = w_p[0].sum()
phi_low = np.sum(w_p[0] * phi_p[0]) / share_low
phi_up = np.sum(w_p[1:] * phi_p[1:]) / (1 - share_low)
assert phi_low > phi_up

# ---------- test: additional scattering channels ----------
r_ac = mean_and_hall(0.5, extra=lambda x: 1e8 * np.sqrt(x))[1]
assert abs(r_ac - 3 * np.pi / 8) < 1e-3
kT = kB * T_main
mean_tau = quad(lambda y: y**1.5 * np.exp(-y) / acoustic_rate(y * kT, T_main),
                0, 50)[0] / (0.75 * np.sqrt(np.pi))
mu_ac = 1e4 * e * mean_tau / mass
mu_ac_formula = 1e4 * (2 * np.sqrt(2 * np.pi) * e * hbar**4 * c_l
                       / (3 * mass**2.5 * kT**1.5 * D_ac**2))
assert abs(mu_ac / mu_ac_formula - 1) < 1e-5
E_test = kT
k2 = 2 * mass * E_test / hbar**2
b2 = n_el * e**2 / (eps_stat * eps0 * kT) / k2
angle = quad(lambda v: np.exp(2 * v) / (2 * np.exp(v) + b2)**2,
             -30, np.log(2), limit=200)[0]   # v = log(1 - cosine)
direct = (np.pi / hbar * n_el * states(E_test)
          * (e**2 / (eps_stat * eps0))**2 * angle / k2**2)
assert abs(direct / impurity_rate(E_test, T_main) - 1) < 1e-6

# ---------- ellipsoidal valleys: Hall factor from the summed tensor ----------
h = 1e-4
turn = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]]) * h
sigma = np.zeros((3, 3))
for axis in range(3):
    masses = np.full(3, m_tran)
    masses[axis] = m_long
    sigma += np.linalg.inv(np.diag(masses) - turn) / 3
mass_factor = abs(np.linalg.inv(sigma)[0, 1]) / h
K = m_long / m_tran
assert abs(mass_factor - 3 * K * (K + 2) / (2 * K + 1)**2) < 1e-5

# ---------- output ----------
print("Hall factor r of the pure polar model, t = T/theta")
for t, r in zip(scan_t, scan):
    print(f"t = {t:<5g} r = {r:.4f}")
print(f"t = 100   r = {r_high:.4f}; limit 45pi/128 = {high_formula:.4f}")
print(f"maximum: t = {t_peak:.3f}, r = {r_peak:.4f}")
print(f"r there without in-scattering = {r_peak_no_in:.4f}")
print(f"there: weight below phonon energy = {share_low:.3f}")
print(f"mean phi below, above = {phi_low:.3f}, {phi_up:.3f} [1/(alpha omega N)]")
print(f"(r-1)/t^2 at low t: ladder {low_coefficient:.4f}, formula {low_formula:.4f}")
print(f"kernel: largest relative error = {kernel_error:.1e}")
print(f"finite-field check: largest error in r = {field_error:.1e}")
print(f"strong-field r at t = 0.5: {r_strong:.6f}")
print(f"t = {t_walk}: mean phi, walk {walk_mean:.3f}, ladder {ladder_mean:.3f}")
print(f"t = {t_walk}: r, walk {walk_r:.3f}, ladder {ladder_r:.3f}")
print("Cubic SiC, rough parameters")
print(f"phonon energy = {E_ph/e:.3f} eV, theta = {theta:.0f} K")
print(f"mass = {m_rel} m0; long., transv. = {m_long}, {m_tran} m0")
print(f"eps_inf = {eps_inf}, eps_static = {eps_stat}, alpha = {alpha:.3f}")
print(f"acoustic potential = {D_ac/e:.0f} eV, c_l = {c_l/1e9:.0f} GPa")
print(f"intervalley = {D_iv/e/100:.1e} eV/cm, phonon {E_iv/e:.3f} eV")
print(f"mass density = {density/1000:.1f} g/cm3, n = {n_el/1e6:.0e} cm^-3")
print("polar only | all channels: mobility in cm2/Vs, r (isotropic mass)")
channels = (acoustic_rate, intervalley_rate, impurity_rate)
for T in (300.0, 450.0, 600.0, 900.0):
    t = T / theta
    mp, rp = mean_and_hall(t)
    ma, ra = mean_and_hall(t, extra=in_ladder_units(channels, T))
    print(f"{T:.0f} K t={t:.3f}: {mobility(mp, T):.0f}, {rp:.3f}"
          f" | {mobility(ma, T):.0f}, {ra:.3f}")
    if T == T_main:
        r_polar, r_all, mu_polar = rp, ra, mobility(mp, T)
print(f"At {T_main:.0f} K: N = {N_main:.4f}, polar Hall mobility"
      f" = {r_polar*mu_polar:.0f} cm2/Vs")
for name, rate in zip(("acoustic", "intervalley", "impurity"), channels):
    mx, rx = mean_and_hall(t_main, extra=in_ladder_units((rate,), T_main))
    print(f"polar + {name}: {mobility(mx, T_main):.0f} cm2/Vs, r = {rx:.3f}")
print(f"ellipsoid factor = {mass_factor:.3f}, all-channel r times it"
      f" = {r_all*mass_factor:.3f}")
wc = e * 1.0 / mass / (alpha * omega * N_main)
print(f"polar r at 1 T = {hall_in_field(t_main, wc):.4f}, zero field"
      f" {r_polar:.4f}; mu*B = {mu_polar*1e-4:.4f}")
N_c = 3 * 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
print(f"degeneracy n/Nc = {n_el/N_c:.1e}; polaron mass shift alpha/6"
      f" = {alpha/6:.3f}")
print(f"nonparabolicity: 2.5 kT / ({band_gap_X/e:.0f} eV band distance)"
      f" = {2.5*kT/band_gap_X:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
Hall factor r of the pure polar model, t = T/theta
t = 0.02  r = 1.0003
t = 0.05  r = 1.0017
t = 0.1   r = 1.0063
t = 0.15  r = 1.0249
t = 0.2   r = 1.0694
t = 0.3   r = 1.1889
t = 0.4   r = 1.2668
t = 0.5   r = 1.2782
t = 0.7   r = 1.1958
t = 1     r = 1.0817
t = 2     r = 1.0521
t = 5     r = 1.0937
t = 10    r = 1.1021
t = 20    r = 1.1040
t = 100   r = 1.1045; limit 45pi/128 = 1.1045
maximum: t = 0.468, r = 1.2808
r there without in-scattering = 1.4727
there: weight below phonon energy = 0.489
mean phi below, above = 0.731, 0.235 [1/(alpha omega N)]
(r-1)/t^2 at low t: ladder 0.9326, formula 0.9336
kernel: largest relative error = 1.1e-15
finite-field check: largest error in r = 4.6e-10
strong-field r at t = 0.5: 1.000000
t = 0.5: mean phi, walk 0.473, ladder 0.473
t = 0.5: r, walk 1.276, ladder 1.278
Cubic SiC, rough parameters
phonon energy = 0.120 eV, theta = 1393 K
mass = 0.35 m0; long., transv. = 0.68, 0.25 m0
eps_inf = 6.5, eps_static = 9.7, alpha = 0.320
acoustic potential = 10 eV, c_l = 500 GPa
intervalley = 5.0e+08 eV/cm, phonon 0.046 eV
mass density = 3.2 g/cm3, n = 1e+16 cm^-3
polar only | all channels: mobility in cm2/Vs, r (isotropic mass)
300 K t=0.215: 5113, 1.087 | 1273, 1.133
450 K t=0.323: 953, 1.213 | 453, 1.191
600 K t=0.431: 385, 1.277 | 226, 1.228
900 K t=0.646: 150, 1.223 | 101, 1.192
At 600 K: N = 0.1089, polar Hall mobility = 491 cm2/Vs
polar + acoustic: 296 cm2/Vs, r = 1.242
polar + intervalley: 276 cm2/Vs, r = 1.246
polar + impurity: 377 cm2/Vs, r = 1.277
ellipsoid factor = 0.929, all-channel r times it = 1.140
polar r at 1 T = 1.2768, zero field 1.2769; mu*B = 0.0385
degeneracy n/Nc = 2.3e-04; polaron mass shift alpha/6 = 0.053
nonparabolicity: 2.5 kT / (3 eV band distance) = 0.043
ALL CHECKS PASSED
```
